# The gated-diode recombination peak and its half-exponential growth with bias

## The situation

A gate lies on an oxide above a p-type semiconductor body. At both ends of the gate the body meets n+ regions, which are tied together and forward biased by $V>0$, meaning that their potential is $-V$ relative to the body. When the gate voltage is swept at fixed $V$, the junction current passes through a peak. Gate voltages far to either side of the peak make the surface rich in holes or rich in electrons, and a defect level at the interface then lacks one of the two carriers it needs for recombination. The questions are how high the peak is and how its height depends on $V$.

For a level at midgap the expected law is $\exp(qV/2kT)$. The derivation shows when it holds: $V$ must be several times $2kT/q$, and larger still if the two capture coefficients differ greatly, because their ratio shifts the effective position of the level.

In the algebra I use atomic units. The elementary charge is 1, so potentials and energies share one unit, and Poisson's equation carries a factor $4\pi$. The reduced bias is $u=V/kT$.

## What both derivations start from

The interface has $N$ identical, independent levels per area, each empty or holding one electron, with mean occupancy $f$. Let $n$ and $p$ be the electron and hole densities at the surface, and $c_n$, $c_p$ the capture coefficients. Per level, the net electron and hole capture rates are

$$r_n=c_n n(1-f)-e_n f,\qquad r_p=c_p p f-e_p(1-f).$$

The emission rates $e_n$, $e_p$ follow from detailed balance. In equilibrium $r_n=0$, so $e_n=c_n n_0(1-f_0)/f_0$. Let the level lie $\eta kT$ above the intrinsic level $E_i$, with any degeneracy factor absorbed in $\eta$. With Fermi level $E_F$ and Boltzmann statistics,

$$n_0=n_i e^{(E_F-E_i)/kT},\qquad \frac{1-f_0}{f_0}=e^{\eta-(E_F-E_i)/kT}.$$

The Fermi level cancels in the product, and the same steps apply to holes:

$$e_n=c_n n_i e^{\eta},\qquad e_p=c_p n_i e^{-\eta}.$$

The forward bias splits the electron and hole quasi-Fermi levels. If both are flat under the gate, the splitting at the surface is $V$ and

$$np=n_i^2e^{u}.$$

The gate changes $n/p$ but not $np$. It is convenient to define

$$\alpha=\sqrt{c_nc_p}\,n_i,\quad g=e^{u/2},\quad \eta^*=\eta+\tfrac12\ln\frac{c_n}{c_p},\quad C=\cosh\eta^*.$$

Then $e_n=\alpha e^{\eta^*}$ and $e_p=\alpha e^{-\eta^*}$. Since $c_nn\,c_pp=\alpha^2g^2$, a single variable $w$ describes the action of the gate:

$$c_nn=\alpha g e^{w},\qquad c_pp=\alpha g e^{-w}.$$

## First derivation: maximize over surface potential

In steady state $r_n=r_p$. Collecting the terms in $f$ gives

$$f=\frac{c_nn+e_p}{\Sigma},\qquad \Sigma=c_nn+e_n+c_pp+e_p.$$

Inserting this into $r_n$, with $1-f=(e_n+c_pp)/\Sigma$,

$$r_n=\frac{c_nn(e_n+c_pp)-e_n(c_nn+e_p)}{\Sigma}
=\frac{c_nn\,c_pp-e_ne_p}{\Sigma}.$$

The terms $c_nn\,e_n$ have cancelled. The numerator is $\alpha^2(g^2-1)$, whatever the gate does. The denominator is $\Sigma=2\alpha(g\cosh w+C)$. The recombination rate per area is therefore

$$U(w)=\frac{N\alpha}{2}\,\frac{e^u-1}{e^{u/2}\cosh w+\cosh\eta^*}.$$

Since $\cosh w$ has its minimum at $w=0$, the peak is

$$\boxed{U_{pk}=\frac{N}{2}\sqrt{c_nc_p}\,n_i\,\frac{e^u-1}{e^{u/2}+\cosh\eta^*}}$$

There $c_nn=c_pp$: the level captures from the two bands at equal rates per available state. For an effective midgap level, $\eta^*=0$, the factorization $e^u-1=(e^{u/2}-1)(e^{u/2}+1)$ gives

$$U_{pk}=\frac N2\sqrt{c_nc_p}\,n_i\left(e^{u/2}-1\right).$$

In ordinary units the current of a gate of area $A$ is $I_{pk}=qAU_{pk}$, with $u=qV/kT$.

To locate the peak, let $p_b$ and $n_b$ be the body densities below the surface layer and $\psi_s$ the surface potential. Then $n=n_be^{\psi_s/kT}$ and $p=p_be^{-\psi_s/kT}$. Dividing $c_nn$ by $c_pp$ gives $e^{2w}$, so $w=(\psi_s-\psi_{pk})/kT$ with

$$\psi_{pk}=\frac{kT}{2}\ln\frac{c_pp_b}{c_nn_b}.$$

In low injection $p_b=N_A$, the acceptor density, and $n_b=n_i^2e^u/N_A$. With $\phi_F=kT\ln(N_A/n_i)$,

$$\psi_{pk}=\phi_F-\frac V2+\frac{kT}{2}\ln\frac{c_p}{c_n}.$$

The bias supplies electrons, so less band bending is needed to match the holes. For equal capture, $\psi_{pk}$ would reach flat band at $V=2\phi_F$, where low injection has already failed.

At $\eta^*=0$, half height requires $g\cosh w+1=2(g+1)$, or $\cosh w=2+e^{-u/2}$. The full width in surface potential is $2kT\,\mathrm{arccosh}(2+e^{-u/2})$, which tends to $2.63\,kT$ at large bias.

## Second derivation: eliminate the carriers and maximize over occupancy

The peak height can also be found without the general rate formula or the surface potential. Let $r$ be the common value of $r_n/\alpha$ and $r_p/\alpha$ in steady state. The two balances are

$$g e^{w}(1-f)=r+e^{\eta^*}f,\qquad g e^{-w}f=r+e^{-\eta^*}(1-f).$$

Multiplying them removes $w$, and with it the gate:

$$g^2f(1-f)=r^2+r\left[e^{\eta^*}f+e^{-\eta^*}(1-f)\right]+f(1-f).$$

For an effective midgap level the bracket is 1, so

$$r^2+r=(g^2-1)f(1-f).$$

The left side rises with $r>0$, and the right side is largest at $f=\tfrac12$. Adding $\tfrac14$ to both sides there gives $(r+\tfrac12)^2=g^2/4$, hence $r=(g-1)/2$. This is the result above: at the peak the level is half full, it captures at the rate $\alpha g/2$ and emits at the rate $\alpha/2$.

For general $\eta^*$ put $f=(1-\delta)/2$, $K=g^2-1$ and $S=\sinh\eta^*$. The bracket becomes $C-\delta S$ and $f(1-f)=(1-\delta^2)/4$. Completing the square in $\delta$,

$$r^2\left(1-\frac{S^2}{K}\right)+rC=\frac K4-\frac K4\left(\delta-\frac{2rS}{K}\right)^2.$$

At a maximum $dr/d\delta=0$. Differentiating the relation before the square was completed, at constant $r$, gives $\delta=2rS/K$, so the square vanishes. Because $K-S^2=g^2-C^2$,

$$\frac{g^2-C^2}{K}r^2+Cr-\frac K4=0.$$

The discriminant is $C^2+(g^2-C^2)=g^2$. The roots are $K/[2(g+C)]$ and $-K/[2(g-C)]$. The second is negative for $g>C$. For $g<C$ it would need $|\delta|=|S|/(C-g)$, which exceeds 1 because $C-|S|=e^{-|\eta^*|}\le1<g$, so the occupancy would lie outside the range 0 to 1. The peak is therefore the first root,

$$r=\frac{K(g-C)}{2(g^2-C^2)}=\frac{g^2-1}{2(g+C)}.$$

At $g=C$ the equation is linear and gives the same value, $K/4C$. Multiplying by $N\alpha$ recovers the boxed result. The occupancy at the peak is $f_{pk}=\tfrac12[1-S/(g+C)]$, which approaches one half once $g\gg C$.

## What each derivation assumes

Both need steady state, independent levels, Boltzmann carriers, detailed balance and a known splitting $V$ at the surface. If the splitting there is smaller than the terminal voltage, because of series resistance or a drop along the surface, the local value belongs in the formula.

The first derivation follows the surface potential. It gives the position and shape of the peak as well as its height, but to do so it needs a relation between carrier density and potential, and capture coefficients that do not change across the peak.

In general the second also needs constant capture coefficients, but of the gate it asks only that it can carry the occupancy through $f_{pk}$. It says nothing about the gate voltage at which this happens. In the limit where emission is negligible it reduces to $r^2=g^2f(1-f)$, so the height then depends on the product $c_nc_p$ alone. A gate-dependent ratio $c_n/c_p$ would move the peak in this limit but leave its height unchanged, provided the product stayed constant.

## Growth with bias

The ideality factor $m=1/(d\ln I_{pk}/du)$ follows by differentiating the boxed result:

$$\frac1m=\frac{e^u}{e^u-1}-\frac12\,\frac{e^{u/2}}{e^{u/2}+\cosh\eta^*}.$$

For $\eta^*=0$ this reduces to $m=2(1-e^{-u/2})$. Large bias gives $m=2$, the stated law. Near zero bias the current is proportional to $V$, and $m$ does not describe an exponential.

If instead $1\ll e^{u/2}\ll\cosh\eta^*$, the current grows as $e^u$ and $m$ is near 1. Re-emission to the band with the larger emission rate, which is the nearer band when the capture coefficients are equal, then limits recombination. The change to $m=2$ occurs near $V=2kT|\eta^*|$, up to a shift of order $kT$.

A continuum of levels is a second useful case. Let $D$ be a uniform density per area and energy, with $c_n=c_p=c$. All levels then peak at $w=0$, and their contributions add:

$$U=\frac{DkT\,c\,n_i}{2}(e^u-1)\int_{-\infty}^{\infty}\frac{d\eta}{\cosh a+\cosh\eta},\qquad \cosh a=e^{u/2}.$$

Infinite limits are adequate while $V$ is well below the gap. With $t=e^\eta$ the integral becomes

$$\int_0^\infty\frac{2\,dt}{(t+e^a)(t+e^{-a})}
=\frac{1}{\sinh a}\left[\ln\frac{t+e^{-a}}{t+e^{a}}\right]_0^\infty=\frac{2a}{\sinh a}.$$

Since $\sinh a=\sqrt{e^u-1}$, the rate is $U=DkT\,c\,n_i\,a\sqrt{e^u-1}$. At large bias $a\simeq u/2+\ln2$, and $1/m\simeq\tfrac12(1+1/a)$. The number of levels that recombine efficiently grows with $V$, which brings $m$ slightly below 2.

## From surface potential to gate voltage

With depth $x$, potential $\psi$ and relative permittivity $\varepsilon$, Poisson's equation is

$$\psi''=-\frac{4\pi}{\varepsilon}\left[p_be^{-\psi/kT}-n_be^{\psi/kT}-(p_b-n_b)\right].$$

Multiply by $\psi'$ and integrate from the neutral body, where $\psi=\psi'=0$. With $F=-\psi'$ at the surface and $s=\psi_s/kT$,

$$F^2=\frac{8\pi kT}{\varepsilon}\left[p_b(e^{-s}+s-1)+n_b(e^s-s-1)\right].$$

Continuity of displacement gives the oxide field $\varepsilon F/\varepsilon_{ox}$. Measured from flat band, and without the charge of the levels, the gate voltage is $V_G=\psi_s+\varepsilon Ft_{ox}/\varepsilon_{ox}$.

## Example: a 4H-SiC gated diode at 500 K

The wide gap of SiC leaves a long range of bias between $2kT/q$ and $2\phi_F/q$. The inputs are rough typical values: gap 3.2 eV, three conduction valleys of density-of-states mass 0.39, hole mass 1.0, $\varepsilon=9.7$, $\varepsilon_{ox}=3.9$, $N_A=10^{16}$ cm$^{-3}$ and $t_{ox}=50$ nm. The level has $N=10^{10}$ cm$^{-2}$, $\eta=0$ and $c_n=c_p=c=2\times10^{-9}$ cm$^3$/s. The gate is 5 µm long and 1000 µm wide.

The effective densities of states $N_c=3.95\times10^{19}$ and $N_v=5.40\times10^{19}$ cm$^{-3}$, with $kT=0.0431$ eV, give $n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT}=3.44\times10^3$ cm$^{-3}$. Hence $\phi_F=1.2365$ eV.

At $V=1.6$ V, $u=37.13$ and $e^{u/2}=1.158\times10^8$. With $Nc=20$ cm/s,

$$U_{pk}=\tfrac12(20)(3.443\times10^3)(1.158\times10^8)=3.99\times10^{12}\ \mathrm{cm^{-2}s^{-1}}.$$

Multiplying by the area $5\times10^{-5}$ cm$^2$ and the elementary charge gives 31.9 pA. The table was found by solving the gate-voltage equation numerically and searching for the largest current.

| $V$ (V) | $V_G$ (V) | $\psi_s$ (V) | $I_{pk}$ (pA) |
|---|---|---|---|
| 1.2 | 1.222 | 0.64 | 0.308 |
| 1.4 | 1.070 | 0.54 | 3.14 |
| 1.6 | 0.913 | 0.44 | 31.9 |
| 1.8 | 0.748 | 0.34 | 325 |

Each 0.2 V multiplies the current by $e^{0.1/0.0431}=10.2$ and lowers $\psi_s$ by 0.1 V, as derived. The ideality is 2.00 at 1.6 V but 1.37 at 0.1 V, where the $-1$ in $e^{u/2}-1$ still matters. A level 0.8 eV from the intrinsic level has $m=1.01$ at 1.2 V and 1.99 at 2.0 V, on either side of the expected change near 1.6 V. At 1.6 V the peak is 0.11 V wide in surface potential and 0.18 V wide in gate voltage. The second width leaves out the charge of the levels, which fill from about 7% to 93% between the half-height points and would widen the peak to about 0.20 V.

## How far a real device departs from the model

The following estimates are for 1.6 V. Real SiC–SiO$_2$ interfaces have levels spread through the gap, which breaks the single-level assumption. The uniform continuum gives $m=1.90$ instead of 2.00. A density that rises toward a band edge, as it does at real interfaces, lowers $m$ further: for $D\propto e^{E/E_0}$ the ideality is 1.75 with $E_0=0.3$ eV and about 1.65 with $E_0=0.2$ eV. The chosen $N$ and $c$ are only rough, and their product of 20 cm/s is small: recombination velocities of hundreds to thousands of cm/s are common on SiC surfaces. The current scales with their product while electrons reach the middle of the gate easily, but grows more slowly when the product is much larger, because $B$ below is proportional to $Nc$. The current is also sensitive to $n_i$: a gap smaller by 0.05 eV raises the peak by a factor 1.79, and one kelvin of heating at fixed gap and bias raises it by 4.1%.

Electrons must flow along the surface to the middle of the gate. Let $y$ be their density relative to the gate edge, $\xi$ the distance from the edge in units of $L/2$, and hold $p$ and $\psi_s$ fixed. Diffusion balances recombination:

$$\frac{d^2y}{d\xi^2}=B\frac{y}{1+y},\qquad B=\frac{Nc(L/2)^2}{D_nt}.$$

Here $t=12$ nm is the electron sheet density divided by $n$, integrated from the Poisson profile. An assumed mobility of 50 cm$^2$/Vs gives $D_n=2.15$ cm$^2$/s and $B=0.48$. For small $B$ the mid-gate drop is $B/4$, about 12%. Numerical solution gives 11.5%, and a current loss of 4.0% at this fixed surface potential. While it is small, the loss grows roughly as $L^2$, so a much longer gate would violate the flat quasi-Fermi assumption. A larger $Nc$ does the same. For this gate, with the current maximized over surface potential, the peak is about three quarters of the boxed value at $Nc=200$ cm/s and about a third at 2000 cm/s, while the ideality stays above 1.95.

The depleted body also recombines. For midgap bulk defects with equal electron and hole lifetimes $\tau=1$ µs, integrating $n_ie^{u/2}/(2\tau\cosh w)$ over depth adds 9.5% of the peak. Diffusion into the neutral body, $\sqrt{D_b/\tau}\,n_i^2e^u/N_A$ with a mobility of 250 cm$^2$/Vs, adds 1.3% for equal area if the flow is one-dimensional. This part grows as $e^u$, so its share is about 13% at 1.8 V. The diffusion length is 33 µm, much more than the gate length, so sideways spreading can make both figures several times larger. At 1.8 V the diffusion current can then be as large as the peak itself. If the splitting under the gate is $V$ at every gate voltage, this current does not depend on the gate and can be subtracted as a baseline. When the surface holds no electron layer it is somewhat smaller: for n+ regions 2 µm wide the difference is under 1% of the peak at 1.6 V and about 6% at 1.8 V. The depletion layers of the n+ junctions recombine too. With the same lifetime they add about 18% of the peak for equal area, and more if the junctions are larger than the gate. The ideality of that current is about 1.9, too close to that of the peak to separate the two reliably, so a baseline measured away from the peak is needed. This baseline differs between the two sides. The depletion layer under the gate contributes almost nothing when the surface is rich in holes, but about 18% of the peak when it is rich in electrons. At the peak it contributes the 9.5% found above, so neither baseline removes it exactly.

The junctions deplete the body sideways. For n+ doping of $10^{19}$ cm$^{-3}$, the one-sided depletion width is 354 nm at each end, together 14% of the gate length. The one-dimensional surface model does not describe those strips.

Finally, the level must reach steady state. Its relaxation time is $1/\Sigma=1/[2cn_i(e^{u/2}+1)]=0.63$ ms at the peak. At 1.2 V it is about a hundred times longer, so the gate sweep must be correspondingly slower.

Numerical values quoted here were computed with a short program.
